# Distributed border traps and the frequency dispersion of accumulation capacitance: a numerical check

```python
"""
Border traps in a gate oxide: result under test.
Traps of density N (per volume and energy) at depth x from the semiconductor
have capture time tau(x) = tau0*exp(2*kappa*x).  The complex capacitance
Ct = Y/(j*omega) seen by a gate at x obeys
    dCt/dx = q^2 N g(omega*tau) - Ct^2/eps,  g(z) = ln(1+jz)/(jz),  Ct(0) = Cs,
which is dY/dx = -Y^2/(j omega eps) + q^2 N ln(1+j omega tau)/tau.
Inside the window omega*tau0 << 1 << omega*tau(t):
    dC/dln(omega) = -(q^2 N/2kappa) [1 - C (t - xw)/eps]^2,
    xw = (1 - ln(omega*tau0))/(2 kappa),  G/omega = -(pi/2) dC/dln(omega).
Units inside: nm, uF/cm2, V, s.  eps is in uF/cm2*nm, q^2 N in uF/cm2/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded, eigh_tridiagonal

q, hbar, m0 = sc.e, sc.hbar, sc.m_e

# ---- inputs: rough typical values for Al2O3 on n-type InP ----
temperature = 300.0          # K
t_ox = 5.0                   # nm
eps_r_ox = 8.5
barrier = 2.3                # eV, from the surface Fermi level
m_ox = 0.23                  # tunnelling mass / m0
tau0 = 1e-10                 # s
N_bt = 2e19                  # cm^-3 eV^-1
C_s = 2.0                    # uF/cm2, semiconductor in accumulation
N_sheet = 5e12               # cm^-2, accumulated electrons
eps_r_inp, m_inp = 12.5, 0.08
breakdown_field = 7.0        # MV/cm, rough
R_series = 3e-4              # ohm cm2, rough
E_capture = 0.1              # eV, trial thermal barrier to capture

kT = sc.k * temperature / q                       # eV
eps = eps_r_ox * sc.epsilon_0 * 1e11              # uF/cm2 * nm
q2N = 0.1 * q * N_bt * 1.0                        # uF/cm2 per nm
K_wkb = np.sqrt(2 * m_ox * m0 * q) / hbar * 1e-9  # nm^-1 eV^-1/2
kappa = K_wkb * np.sqrt(barrier)
two_k = 2 * kappa


def g(z):
    return np.log1p(1j * z) / (1j * z)


def riccati(omega, cs=C_s):
    def rhs(x, c):
        return q2N * g(omega * tau0 * np.exp(two_k * x)) - c * c / eps
    s = solve_ivp(rhs, (0, t_ox), [cs + 0j], method="DOP853",
                  rtol=1e-10, atol=1e-12)
    return s.y[0, -1]


def log_slope(func, omega, step=0.05):
    return (func(omega * np.exp(step)) - func(omega * np.exp(-step))) / (2 * step)


n_cells = 2000
grid = np.linspace(0, t_ox, n_cells + 1)
h = grid[1] - grid[0]
cell = np.full(n_cells + 1, h)
cell[[0, -1]] = h / 2


def poisson(semi, gate=None, cs=C_s):
    """Finite-volume Poisson solution with unit gate potential.
    semi, gate: trap capacitance densities tied to each electrode."""
    gate = np.zeros_like(semi) if gate is None else gate
    diag = -2 * eps / h - cell * (semi + gate)
    diag[0] += eps / h - cs
    ab = np.zeros((3, n_cells), complex)
    ab[0, 1:] = eps / h
    ab[1] = diag[:-1]
    ab[2, :-1] = eps / h
    rhs = (-cell * gate)[:-1].astype(complex)
    rhs[-1] -= eps / h
    phi = np.append(solve_banded((1, 1), ab, rhs), 1.0)
    return cs * phi[0] + np.sum(cell * semi * phi), phi


def front_depth(omega):
    return (1 - np.log(omega * tau0)) / two_k


def front_capacitance(x):
    """All traps below x follow the signal, all above are frozen."""
    k = np.sqrt(q2N / eps)
    s = C_s / (eps * k)
    p = np.cosh(k * x) + s * np.sinh(k * x)
    dp = k * (np.sinh(k * x) + s * np.cosh(k * x))
    return eps * dp / (p + dp * (t_ox - x))


def front_slope(omega):
    x = front_depth(omega)
    r = 1 - front_capacitance(x) * (t_ox - x) / eps
    return -q2N / two_k * r ** 2


# ---- test: decay of electron density inside the barrier, by diagonalization ----
dx = 0.005
xs = np.arange(-6 + dx, 5, dx)
kin = hbar ** 2 / (2 * m_ox * m0 * (dx * 1e-9) ** 2) / q
level, psi = eigh_tridiagonal(2 * kin + np.where(xs > 0, barrier, 0.0),
                              np.full(len(xs) - 1, -kin),
                              select="i", select_range=(0, 0))
ia, ib = np.argmin(abs(xs - 0.5)), np.argmin(abs(xs - 1.5))
decay = 2 * np.log(abs(psi[ia, 0] / psi[ib, 0])) / (xs[ib] - xs[ia])
decay_formula = 2 * K_wkb * np.sqrt(barrier - level[0])
assert abs(decay / decay_formula - 1) < 1e-3

# ---- test: nonlinear rate equation in time, capture rate modulated as well ----
w, e_trap, v_ac, a_ac = 1.5, 0.8, 1e-3, 5e-3      # time in tau, energy in kT
f_eq = 1 / (1 + np.exp(e_trap))


def rate(time, f):
    a = 1 + a_ac * np.cos(w * time + 0.7)
    return a * (1 - f - f * np.exp(e_trap - v_ac * np.cos(w * time)))


period = 2 * np.pi / w
times = 6 * period + np.arange(400) * period / 400
run = solve_ivp(rate, (0, 7 * period), [f_eq], t_eval=times, method="DOP853",
                rtol=1e-10, atol=1e-13, max_step=0.05)
resp = 2 * np.mean(run.y[0] * np.exp(-1j * w * times)) / v_ac
resp_formula = f_eq * (1 - f_eq) / (1 + 1j * w * f_eq)
assert abs(resp / resp_formula - 1) < 1e-3

# ---- test: explicit sum over trap energies, then Poisson, against Riccati ----
omega_mid = 2 * np.pi * 1e5
z_grid = omega_mid * tau0 * np.exp(two_k * grid)
energies = np.linspace(-40, 70, 1101)
occ = 1 / (1 + np.exp(energies))
weight = occ * (1 - occ) * (energies[1] - energies[0])
g_sum = np.array([np.sum(weight / (1 + 1j * z * occ)) for z in z_grid])
assert np.max(abs(g_sum / g(z_grid) - 1)) < 1e-5
c_poisson, phi_mid = poisson(q2N * g_sum)
c_riccati = riccati(omega_mid)
assert abs(c_poisson / c_riccati - 1) < 1e-4

# ---- test: exact sensitivity integral against differentiated Riccati solution ----
dg = 1 / (1 + 1j * z_grid) - g(z_grid)
sens = trapezoid(q2N * dg * phi_mid ** 2, grid)
slope_mid = log_slope(riccati, omega_mid)
assert abs(sens / slope_mid - 1) < 2e-3

# ---- test: front position and loss area ----
u_lo, u_hi = np.linspace(-40, 1, 20001), np.linspace(1, 45, 20001)
area = trapezoid(g(np.exp(u_lo)) - 1, u_lo) + trapezoid(g(np.exp(u_hi)), u_hi)
assert abs(area + 1j * np.pi / 2) < 1e-4

# ---- test: limits outside the logarithmic window ----
c_high = 1 / (1 / C_s + t_ox / eps)
c_low = front_capacitance(t_ox)
assert abs(riccati(1e17) / c_high - 1) < 1e-4
assert abs(riccati(1e-12) / c_low - 1) < 1e-4

# ---- test: front formulas against the full equation, over the band ----
table = []
for freq in (1e3, 1e4, 1e5, 1e6):
    om = 2 * np.pi * freq
    c, s = riccati(om), log_slope(riccati, om).real
    xw = front_depth(om)
    cf, sf = front_capacitance(xw), front_slope(om)
    # neglected terms are of second order in the front width
    assert abs(cf / c.real - 1) < 0.005
    assert abs(sf / s - 1) < 0.02
    assert abs(-np.pi / 2 * sf / -c.imag - 1) < 0.02
    table.append((freq, xw, c.real, cf, s * np.log(10), sf * np.log(10),
                  -c.imag, -np.pi / 2 * sf))

decades = np.linspace(3, 6, 13)
c_band = np.array([riccati(2 * np.pi * 10 ** d).real for d in decades])
line = np.polyfit(decades, c_band, 1)
misfit = np.max(abs(c_band - np.polyval(line, decades))) / (c_band[0] - c_band[-1])
assert misfit < 0.05

# ---- test: traps at one depth only do not give a logarithm ----
slab = (abs(grid - 1.6) < 0.1).astype(float)


def cap_profile(omega, profile):
    return poisson(q2N * profile * g(omega * tau0 * np.exp(two_k * grid)))[0].real


om_c = np.e / (tau0 * np.exp(two_k * 1.6))
slab_s = [log_slope(lambda o: cap_profile(o, slab), om_c * r) for r in (1e-3, 1, 1e3)]
full_s = [log_slope(lambda o: cap_profile(o, 1.0), om_c * r) for r in (1e-3, 1, 1e3)]
assert max(abs(slab_s[0]), abs(slab_s[2])) < 0.02 * abs(slab_s[1])
assert max(np.abs(full_s)) < 3 * min(np.abs(full_s))

# ---- trap density recovered from simulated C and slope at 100 kHz ----
x_mid = front_depth(omega_mid)
bracket = 1 - c_riccati.real * (t_ox - x_mid) / eps
N_found = -slope_mid.real * two_k / bracket ** 2 / (0.1 * q)
assert abs(N_found / N_bt - 1) < 0.02

# ---- size of neglected effects ----
field = q * N_sheet * 1e6 / eps                   # V/nm


def action(x, f_ox):
    return 4 / 3 * K_wkb * (barrier ** 1.5 - (barrier - f_ox * x) ** 1.5) / f_ox


tilt_s = log_slope(lambda o: poisson(
    q2N * g(o * tau0 * np.exp(action(grid, field))))[0].real, omega_mid)
gate_s = log_slope(lambda o: poisson(
    q2N * g(o * tau0 * np.exp(two_k * grid)),
    q2N * g(o * tau0 * np.exp(two_k * (t_ox - grid))))[0].real, omega_mid)

# one-subband variational accumulation layer (higher subbands left out)
eps_s, m_s = eps_r_inp * sc.epsilon_0, m_inp * m0
dos2d = m_s / (np.pi * hbar ** 2)


def subband(ns):
    b = (33 * m_s * q ** 2 * ns / (8 * hbar ** 2 * eps_s)) ** (1 / 3)
    e1 = hbar ** 2 * b ** 2 / (8 * m_s) + 33 * q ** 2 * ns / (16 * eps_s * b)
    ef = kT * q * np.log(np.expm1(ns / (dos2d * kT * q)))
    return e1, ef, 3 / b


ns = N_sheet * 1e4
e1, ef, centroid = subband(ns)
d_e = (sum(subband(1.001 * ns)[:2]) - sum(subband(0.999 * ns)[:2])) / (0.002 * ns)
cs_est = q ** 2 / d_e * 100                       # uF/cm2
cs_s = log_slope(lambda o: riccati(o, cs_est), omega_mid).real
v_th = np.sqrt(3 * kT * q / m_s) * 100            # cm/s
sigma = 1 / (tau0 * N_sheet / (centroid * 100) * v_th)


def leak(f_ox):                                   # A/cm2
    return q * N_sheet * e1 / sc.h * np.exp(-action(t_ox, f_ox))


g_leak = (leak(1.01 * field) - leak(0.99 * field)) / (0.02 * field * t_ox)
g_trap_1k = 2 * np.pi * 1e3 * table[0][6] * 1e-6
om_top = 2 * np.pi * 1e6
y_top = 1j * om_top * riccati(om_top) * 1e-6
y_series = 1 / (1 / y_top + R_series)
assert field * 10 < breakdown_field and g_leak < 0.05 * g_trap_1k

# ---- printed numbers ----
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"oxide thickness {t_ox:.1f} nm, relative permittivity {eps_r_ox}")
print(f"barrier {barrier} eV, tunnelling mass {m_ox} m0")
print(f"tau0 {tau0:.1e} s, trap density {N_bt:.1e} cm^-3 eV^-1")
print(f"semiconductor capacitance C_s {C_s:.2f} uF/cm2")
print(f"kappa {kappa:.3f} nm^-1, 2 kappa {two_k:.3f} nm^-1")
print(f"density decay: diagonalized {decay:.4f}, formula {decay_formula:.4f} nm^-1")
print(f"front shift per decade {np.log(10) / two_k:.3f} nm")
print(f"eps {eps:.3f} uF/cm2*nm, eps/C_s {eps / C_s:.3f} nm")
print(f"q^2 N {q2N:.4f} uF/cm2 per nm, q^2 N/2kappa {q2N / two_k:.5f} uF/cm2")
print(f"1/k trap screening length {np.sqrt(eps / q2N):.2f} nm")
print(f"tau at gate {tau0 * np.exp(two_k * t_ox):.2e} s")
print(f"rate equation response: time run {resp:.5f}, formula {resp_formula:.5f}")
print(f"front area integral {area:.5f} (dimensionless)")
print(f"C at 100 kHz: Poisson+energy sum {c_poisson:.6f} uF/cm2")
print(f"C at 100 kHz: admittance equation {c_riccati:.6f} uF/cm2")
print(f"slope per e-fold, 100 kHz: sensitivity integral {sens:.6f} uF/cm2")
print(f"slope per e-fold, 100 kHz: differentiated {slope_mid:.6f} uF/cm2")
print(f"high-frequency limit {c_high:.4f}, low-frequency limit {c_low:.4f} uF/cm2")
print("columns: f Hz | front nm | C full, C front | slope/decade full, front |")
print("         G/omega full, front   (all capacitances in uF/cm2)")
for r in table:
    print(f"{r[0]:.0e} | {r[1]:.3f} | {r[2]:.4f} {r[3]:.4f} | "
          f"{r[4]:.5f} {r[5]:.5f} | {r[6]:.5f} {r[7]:.5f}")
print(f"fitted line slope {line[0]:.5f} uF/cm2 per decade")
print(f"fitted slope / C at 1 MHz {100 * line[0] / c_band[-1]:.2f} % per decade")
print(f"largest misfit / total drop {100 * misfit:.2f} %")
print(f"slope at 1 kHz / slope at 1 MHz {table[0][4] / table[3][4]:.3f}")
print(f"one-depth traps (1.5-1.7 nm): central frequency {om_c / 2 / np.pi:.3e} Hz")
print(f"  slope 3 decades below, above / centre {slab_s[0] / slab_s[1]:.1e}, "
      f"{slab_s[2] / slab_s[1]:.1e}")
print(f"  uniform traps, same ratios {full_s[0] / full_s[1]:.3f}, "
      f"{full_s[2] / full_s[1]:.3f}")
print(f"bracket at 100 kHz {bracket:.4f}, recovered N {N_found:.4e} cm^-3 eV^-1")
print("neglected effects (slope changes at 100 kHz):")
print(f"sheet density {N_sheet:.1e} cm^-2, oxide field at interface {field * 10:.3f} MV/cm")
print(f"rough breakdown field {breakdown_field:.1f} MV/cm")
print(f"barrier tilt: slope change {100 * (tilt_s / slope_mid.real - 1):.2f} %")
print(f"gate-side traps: slope change {100 * (gate_s / slope_mid.real - 1):.2f} %")
print(f"InP mass {m_inp} m0, relative permittivity {eps_r_inp}")
print(f"one-subband model: Fermi level above subband {ef / q:.3f} eV = {ef / q / kT:.2f} kT")
print(f"layer centroid {centroid * 1e9:.2f} nm, one-subband C_s {cs_est:.3f} uF/cm2")
print(f"using that C_s: slope change {100 * (cs_s / slope_mid.real - 1):.2f} %")
print(f"capture cross-section implied by tau0 {sigma:.1e} cm2")
print(f"leakage conductance (fixed density, uniform field) {g_leak:.1e}, trap G at 1 kHz {g_trap_1k:.1e} S/cm2")
print(f"series resistance {R_series:.0e} ohm cm2: G change at 1 MHz "
      f"{100 * (y_series.real / y_top.real - 1):.2f} %")
print(f"capture barrier {E_capture} eV: tau0 factor {np.exp(E_capture / kT):.1f}, "
      f"front shift {-E_capture / kT / two_k:.3f} nm")
print("every check passed")
```

Printed output:

```
temperature 300 K, kT 0.02585 eV
oxide thickness 5.0 nm, relative permittivity 8.5
barrier 2.3 eV, tunnelling mass 0.23 m0
tau0 1.0e-10 s, trap density 2.0e+19 cm^-3 eV^-1
semiconductor capacitance C_s 2.00 uF/cm2
kappa 3.726 nm^-1, 2 kappa 7.452 nm^-1
density decay: diagonalized 7.3847, formula 7.3848 nm^-1
front shift per decade 0.309 nm
eps 7.526 uF/cm2*nm, eps/C_s 3.763 nm
q^2 N 0.3204 uF/cm2 per nm, q^2 N/2kappa 0.04300 uF/cm2
1/k trap screening length 4.85 nm
tau at gate 1.52e+06 s
rate equation response: time run 0.17587-0.08179j, formula 0.17587-0.08179j
front area integral 0.00000-1.57080j (dimensionless)
C at 100 kHz: Poisson+energy sum 0.968091-0.019888j uF/cm2
C at 100 kHz: admittance equation 0.968091-0.019888j uF/cm2
slope per e-fold, 100 kHz: sensitivity integral -0.012645+0.000827j uF/cm2
slope per e-fold, 100 kHz: differentiated -0.012645+0.000827j uF/cm2
high-frequency limit 0.8588, low-frequency limit 1.6034 uF/cm2
columns: f Hz | front nm | C full, C front | slope/decade full, front |
         G/omega full, front   (all capacitances in uF/cm2)
1e+03 | 2.050 | 1.0323 1.0310 | -0.03524 -0.03516 | 0.02408 0.02398
1e+04 | 1.741 | 0.9986 0.9975 | -0.03203 -0.03195 | 0.02188 0.02180
1e+05 | 1.432 | 0.9681 0.9670 | -0.02912 -0.02904 | 0.01989 0.01981
1e+06 | 1.123 | 0.9403 0.9393 | -0.02645 -0.02638 | 0.01806 0.01799
fitted line slope -0.03061 uF/cm2 per decade
fitted slope / C at 1 MHz -3.26 % per decade
largest misfit / total drop 2.24 %
slope at 1 kHz / slope at 1 MHz 1.332
one-depth traps (1.5-1.7 nm): central frequency 2.868e+04 Hz
  slope 3 decades below, above / centre 2.3e-05, 2.0e-03
  uniform traps, same ratios 1.334, 0.748
bracket at 100 kHz 0.5411, recovered N 2.0088e+19 cm^-3 eV^-1
neglected effects (slope changes at 100 kHz):
sheet density 5.0e+12 cm^-2, oxide field at interface 1.064 MV/cm
rough breakdown field 7.0 MV/cm
barrier tilt: slope change 4.45 %
gate-side traps: slope change 12.16 %
InP mass 0.08 m0, relative permittivity 12.5
one-subband model: Fermi level above subband 0.150 eV = 5.78 kT
layer centroid 4.42 nm, one-subband C_s 2.404 uF/cm2
using that C_s: slope change -8.91 %
capture cross-section implied by tau0 2.1e-17 cm2
leakage conductance (fixed density, uniform field) 1.5e-07, trap G at 1 kHz 1.5e-04 S/cm2
series resistance 3e-04 ohm cm2: G change at 1 MHz 9.22 %
capture barrier 0.1 eV: tau0 factor 47.9, front shift -0.519 nm
every check passed
```
